# Chebyshev moments needed to resolve a shallow defect level

A donor in a semiconductor puts a level just below the conduction band. Take the level 0.05 eV below the edge, in a tight-binding Hamiltonian whose eigenvalues span 25 eV. Supercells large enough to show both the donor state and the band edge beside it can contain more than \(10^5\) atoms, so full diagonalization is costly, and the local density of states at the defect is instead expanded in Chebyshev polynomials. Each moment sharpens the energy resolution. How many are needed before the level stands apart from the band?

## From moments to a line

Let the spectrum have width \(W\) and centre \(E_c\). Chebyshev polynomials require an argument between \(-1\) and \(1\), so set

\[
x=\frac{E-E_c}{a},\qquad a=(1+\eta)\frac W2 ,
\]

with a small safety margin \(\eta\). The moments are \(\mu_n=\langle 0|T_n(\tilde H)|0\rangle\), where \(\tilde H=(H-E_c)/a\) and \(|0\rangle\) is the defect orbital. With \(x=\cos\varphi\) and \(T_n(x)=\cos n\varphi\), the density from \(N\) moments is

\[
\rho(E)=\frac{1}{\pi a\sin\varphi}\Big[\mu_0+2\sum_{n=1}^{N-1}g_n\mu_n\cos n\varphi\Big].
\]

For one level of unit weight at \(x_0=\cos\varphi_0\), \(\mu_n=\cos n\varphi_0\). Since \(2\cos n\varphi\cos n\varphi_0=\cos n(\varphi-\varphi_0)+\cos n(\varphi+\varphi_0)\),

\[
\rho=\frac{K(\varphi-\varphi_0)+K(\varphi+\varphi_0)}{a\sin\varphi},\qquad
K(\varphi)=\frac1{2\pi}\Big[1+2\sum_{n=1}^{N-1}g_n\cos n\varphi\Big].
\]

Damping is therefore a convolution in the angle. Without it (\(g_n=1\)) the line at mid-spectrum, for the 1904 moments found below, dips to \(-0.217\) of its peak, which is useless for a density.

To keep \(K\ge0\), write \(K=|A|^2/2\pi\) with \(A=\sum_{\nu=0}^{N-1}a_\nu e^{i\nu\varphi}\), \(a_\nu\) real and \(\sum a_\nu^2=1\). Multiplying out gives \(g_n=\sum_\nu a_\nu a_{\nu+n}\). The kernel average of \(1-\cos\varphi\), which is \(\varphi^2/2\) at small angle, equals \(1-g_1\), so a narrow line needs a large \(g_1\). Maximizing \(g_1\) at fixed norm gives

\[
\tfrac12(a_{\nu+1}+a_{\nu-1})=\lambda a_\nu,\qquad a_{-1}=a_N=0 .
\]

With \(M=N+1\) and \(\theta=\pi/M\), the solution of largest \(\lambda=g_1\) is

\[
a_\nu=\sqrt{2/M}\,\sin[(\nu+1)\theta],\qquad g_1=\cos\theta .
\]

This is the Jackson kernel. To sum \(g_n\), put \(j=\nu+1\) and use \(2\sin j\theta\sin(j+n)\theta=\cos n\theta-\cos(2j+n)\theta\) for \(j=1,\dots,M-1-n\). The second cosine sums to \(\cos(M\theta)\sin[(M-1-n)\theta]/\sin\theta=-\sin[(n+1)\theta]/\sin\theta\), because \(M\theta=\pi\). Hence

\[
g_n=\frac{(M-1-n)\cos n\theta+\sin[(n+1)\theta]/\sin\theta}{M}
=\frac{(M-n)\cos n\theta+\sin n\theta\cot\theta}{M}.
\]

## Second moment and its first correction

The kernel average of \(T_n\) is \(g_nT_n(x_0)\). With \(x^2=(1+T_2)/2\),

\[
S\equiv\langle(x-x_0)^2\rangle=\tfrac12\big[1+g_2(2x_0^2-1)\big]-2x_0^2g_1+x_0^2
=\tfrac12(1-g_2)+x_0^2(1+g_2-2g_1).
\]

From the closed form, \(g_2=(N\cos2\theta+1)/M\), so \(1-g_2=2(N/M)\sin^2\theta\) and

\[
S=\frac NM\sin^2\theta\,(1-2x_0^2)+2x_0^2(1-\cos\theta).
\]

Now let \(N\) be large. Here \(N/M=1-\theta/\pi\), while \(\sin^2\theta\) and \(2(1-\cos\theta)\) both equal \(\theta^2+O(\theta^4)\). Thus

\[
S=\theta^2\Big[(1-x_0^2)-\frac{1-2x_0^2}{M}\Big]+O(\theta^4),
\]

and the standard deviation in energy is

\[
\sigma=\frac{\pi a\sqrt{1-x_0^2}}{M}\Big[1-\frac{1-2x_0^2}{2M(1-x_0^2)}+\dots\Big].
\]

The mean is displaced by \(x_0(1-g_1)=O(\theta^2)\), whose square does not enter at this order. At mid-spectrum the correction changes the \(M\) required for a given \(\sigma\) by half a moment. The expansion needs \(M(1-x_0^2)\gg1\), so it fails at the very ends of the interval.

## The line shape and its width

A standard deviation does not fix what the eye sees as a peak, so the shape is needed. Up to a phase, \(A\) is \(\sqrt{2/M}\) times \(\sum_{j=0}^{M-1}\sin(j\theta)e^{ij\varphi}\). Splitting the sine into exponentials gives two geometric series. Since \(e^{\pm iM\theta}=-1\), both have numerator \(1+e^{iM\varphi}\), and

\[
\frac{1+e^{iM\varphi}}{2i}\left[\frac1{1-e^{i(\varphi+\theta)}}-\frac1{1-e^{i(\varphi-\theta)}}\right]
=\frac{(1+e^{iM\varphi})\sin\theta}{2(\cos\varphi-\cos\theta)} .
\]

Taking the squared modulus, with \(|1+e^{iM\varphi}|^2=4\cos^2(M\varphi/2)\),

\[
K(\varphi)=\frac{\sin^2\theta\,\cos^2(M\varphi/2)}{\pi M(\cos\varphi-\cos\theta)^2}.
\]

Put \(\varphi=\theta z\). Then \(M\varphi/2=\pi z/2\), and

\[
\cos\varphi-\cos\theta=\tfrac12\theta^2(1-z^2)\big[1-\tfrac1{12}\theta^2(1+z^2)+\dots\big].
\]

To leading order the line per unit \(z\) is

\[
k(z)=\theta K=\frac4{\pi^2}\,\frac{\cos^2(\pi z/2)}{(1-z^2)^2},
\]

where \(z\) is the energy offset in units of the leading \(\sigma\). At \(z=1\) numerator and denominator vanish together and \(k\) stays finite; the first zero is at \(z=3\). Half height requires \(\cos(\pi z/2)/(1-z^2)=1/\sqrt2\), which gives a full width at half maximum (FWHM) of \(2.378\sigma\).

The FWHM has no relative correction of order \(1/M\). In \(K\) the corrections are of order \(\theta^2\). Away from mid-spectrum, the factor \(1/\sin\varphi\) tilts the line and shifts both half-height points equally, by \(O(\theta^2)\); the shift cancels in their difference. The curvature of \(\cos\varphi\) then enters the width at relative order \(\theta^2\) as well.

Why does the second moment have a \(1/M\) term when the FWHM has none? The tails of \(k\) fall as \(z^{-4}\), so their contribution to the second moment decays slowly and feels the finite range of angles. Take \(x_0=0\). In the tails \(\cos^2(M\varphi/2)\) averages to \(1/2\), so \(K\simeq\theta^3/[2\pi^2(1-\cos\varphi)^2]\). The true weight is \(\sin^2\varphi\), and \(\sin^2\varphi/(1-\cos\varphi)^2=\cot^2(\varphi/2)\); the leading form has \(4/\varphi^2\) instead and runs over all \(\varphi\). The difference is

\[
\frac{\theta^3}{2\pi^2}\left[\int_{-\pi}^{\pi}\Big(\cot^2\frac\varphi2-\frac4{\varphi^2}\Big)d\varphi-\frac8\pi\right]
=\frac{\theta^3}{2\pi^2}\Big[-2\pi+\frac8\pi-\frac8\pi\Big]=-\frac{\theta^3}\pi ,
\]

which is the correction \(-\theta^2/M\) found above.

## The count

"Resolved" needs a definition. Let \(\Delta\) be the distance from level to edge, and require FWHM \(=\Delta\):

\[
N+1\simeq 2.378\,\pi\,\frac{a\sqrt{1-x_0^2}}{\Delta}=7.470\,\frac{a\sqrt{1-x_0^2}}{\Delta}.
\]

For \(W=25\) eV and \(\eta=0.02\), \(a=12.75\) eV. At mid-spectrum \(7.470\times12.75/0.05\simeq1905\), so **\(N\approx1900\)** (1904 before rounding). Summing the series directly with 1904 moments gives \(\sigma=0.0210\) eV and FWHM \(=0.050\) eV.

The identities \(2T_n^2=T_{2n}+1\) and \(2T_{n+1}T_n=T_{2n+1}+T_1\) yield two moments from each new vector \(T_n(\tilde H)|0\rangle\), so about 950 products with \(H\) suffice.

The count grows as \(W/\Delta\) and depends on where the edge lies. An edge 6 eV from mid-spectrum has \(x_0=0.47\) and needs 1680 moments. A level that is itself the outermost eigenvalue of the whole spectrum sits at \(x_0=1/1.02=0.98\), where \(\sqrt{1-x_0^2}=0.197\), and the same formula gives about 375.

## What the criterion means beside a real edge

The neighbour of the level is a continuum, so its shape matters. Measure \(e\) from the edge into the band and let a short-range defect shift one orbital energy by \(U\). Then \(G=G_0/(1-UG_0)\), where \(G_0\) is the host Green function at that orbital.

Near a one-dimensional edge \(G_0\simeq-C/\sqrt{-e}\). The bound level at \(e=-\Delta\) fixes \(U=1/G_0(-\Delta)=-\sqrt\Delta/C\), so

\[
G=\frac1{1/G_0-U}=\frac{C}{\sqrt\Delta-\sqrt{-e}} .
\]

At \(e=-\Delta+\epsilon\) the denominator is \(\epsilon/(2\sqrt\Delta)\), which gives the level weight \(Z=2C\sqrt\Delta\). Inside the band the retarded root is \(\sqrt{-e}=-i\sqrt e\), and \(-\mathrm{Im}\,G/\pi\) gives

\[
\rho(e)=Z\left[\delta(e+\Delta)+\frac{\sqrt e}{2\pi\sqrt\Delta\,(e+\Delta)}\right],
\]

with the second term present for \(e>0\).

A three-dimensional edge has a square-root onset, \(G_0\simeq-g+B\sqrt{-e}\). Now \(1/U-G_0=B(\sqrt\Delta-\sqrt{-e})\), and the identity

\[
G=-\frac1U+\frac{1}{U^2(1/U-G_0)}
\]

gives the same shape with \(C\) replaced by \(1/(U^2B)\). For a semicircular host band 25 eV wide, the ratio of continuum density at \(e=\Delta\) to level weight is 0.998 of this prediction at \(\Delta=0.05\) eV.

The continuum peaks at \(e=\Delta\). After convolution with \(k\), the shape depends on \(\sigma/\Delta\) alone. Define the valley as the lowest smoothed density for \(-\Delta\le e\le\Delta\), divided by that at \(e=\Delta\). At mid-spectrum:

| Criterion | \(N\) | Valley |
|---|---:|---:|
| \(\sigma=\Delta\) | 801 | 1.00 |
| FWHM \(=\Delta\) | 1904 | 0.58 |
| Valley one half | 2050 | 0.50 |
| \(\sigma=\Delta/6\) | 4806 | 0.002 |

With \(\sigma=\Delta\) there is no dip before \(e=\Delta\). For a short-range defect the headline criterion gives a visible but partly filled valley. The valley falls to about 0.04 at 3500 moments and below 0.01 at 4000. At 4806 moments the midpoint lies \(3\sigma\) from both level and edge, on the first zero of \(k\).

A chain with alternating site energies \(\pm m\), hopping \(t\), \(W=25\) eV and a gap \(2m=3.4\) eV tests this. Its moments, with \(N\) adjusted to the level's position, give valleys of 1.000, 0.574, 0.496 and 0.002, against 1.000, 0.577, 0.500 and 0.002 from the universal shape.

The chain also shows the first correction in \(\Delta\). Averaging \((E+m)/(E^2-m^2-4t^2\cos^2k)\) over \(k\), then setting \(E=m+e\), gives

\[
\frac1{G_0}\simeq-\frac{\sqrt{-e}}C\Big(1-\frac e{4m}\Big),\qquad C=\frac{\sqrt{2m}}{2t},
\]

where terms of relative order \(me/t^2\) are dropped. The weight is the inverse of \(d(1/G_0)/de\) at \(e=-\Delta\):

\[
Z=2C\sqrt\Delta\Big(1-\frac{3\Delta}{4m}\Big).
\]

With \(m=1.7\) eV the leading value 0.0666 falls by 2.2% to 0.0651; diagonalization gives 0.0650.

## Beside a donor in GaN

The gap and level depth are in the rough regime of GaN, but the chain is not its band structure. With a rough mass of 0.2 electron masses and permittivity 9.5, a hydrogenic donor lies 0.030 eV below the edge, so 0.05 eV describes a deeper donor with extra short-range attraction. The width of 25 eV suits a small orbital basis; a basis reaching higher energies raises \(N\). For a level at energy \(E\), \(a^2(1-x_0^2)=(a-E+E_c)(a+E-E_c)\), so \(a\sqrt{1-x_0^2}\) is the geometric mean of the distances from the level to the two ends of the scaled interval. Raising only the upper end therefore raises \(N\) roughly as the square root of the distance to that end.

The main assumption a real donor breaks is the short range of its potential. The Coulomb tail adds excited levels. A purely hydrogenic \(n=2\) level would lie 0.0075 eV below the edge, and separating the donor level from it would raise \(N\) from 1904 to 2243. The attraction that deepens the donor to 0.05 eV also lowers the 2s level, however, to about 0.0095 eV, so the count is nearer 2350.

The tail also raises the density near the edge relative to the weight of the level, so the valleys in the table do not carry over. An effective-mass estimate with both the tail and the short-range attraction gives a valley of 0.93 to 0.97 at 1904 moments, for a range of the attraction between 2 and 4 angstrom, instead of 0.58. At 2350 moments it is still 0.82 to 0.86. For such a donor the headline count is only a lower guide. A clear gap needs a count nearer the last row of the table, where the same estimate gives a valley of about 0.07 instead of 0.002; it reaches 0.002 near 6000 moments.

The cell matters too. In atomic units the decay length is \(1/\sqrt{2m^*\Delta}\), here 19.5 angstrom. Setting the first band-state spacing \((2\pi/L)^2/2m^*\) equal to \(\Delta\) gives \(L\approx123\) angstrom and, with the rough volume per atom listed in the output, \(1.6\times10^5\) atoms in a cubic cell. With a single \(k\) point this is a minimum size for showing the band beside the level, though the level alone tolerates a smaller cell. A smooth continuum needs a smaller spacing, hence a larger cell or sampling over \(k\). At \(L=123\) angstrom the envelope factor \(e^{-L/\text{decay length}}\) is about 0.002, which covers the ground level only. The 2s level of a Coulomb donor has a mean radius near 120 angstrom, with about 90% of its weight beyond \(L/2\). The count of 2350 and the valleys with the Coulomb tail therefore describe an isolated donor and need a much larger cell.

At 300 K a rough mobility of 1000 cm²/Vs gives \(\hbar/\tau\approx0.006\) eV for band electrons, about 12% of the chosen FWHM. Here \(\tau\) is the transport time, which sets only the scale of the lifetime broadening. The thermal energy, 0.026 eV, governs occupation and does not by itself broaden the density of states. The numerical output below lists the main values, many with more digits. It does not include the count of 375, the short-range valleys at 3500 and 4000 moments, the corrected weight 0.0651 or the estimates that combine the Coulomb tail with the short-range attraction.

## Table of computed values

```
spectral span W = 25.0 eV, margin = 0.02, a = 12.750 eV
level to edge delta = 0.050 eV
FWHM/sigma of Jackson line = 2.3779
prefactor c in N = c*a*sqrt(1-x^2)/delta = 7.470
headline N (FWHM = delta, mid-spectrum) = 1904
products with H, about N/2 = 952
N with edge 6.0 eV from mid-spectrum = 1680
undershoot/peak without kernel = -0.217
direct sums at headline N: x, sigma (eV), FWHM (eV)
  0.00  0.02102  0.04994
  0.47  0.01856  0.04408
  0.80  0.01262  0.02996
chain: gap = 3.40 eV, hopping = 6.1919 eV, defect U = -1.5138 eV
chain level from diagonalization = 1.65000 eV, edge = 1.70000 eV
level weight on defect site: diag. 0.0650, formula 0.0666
sigma/delta for valley = 1/2: 0.3907
criterion: sigma/delta, N mid-spectrum, N chain, valley chain, universal
  sigma = delta    1.0000   801   794 1.000 1.000
  FWHM = delta     0.4205  1904  1888 0.574 0.577
  valley = 1/2     0.3907  2050  2033 0.496 0.500
  sigma = delta/6  0.1667  4806  4766 0.002 0.002
square-root onset, shape ratio at delta = 0.9980
square-root onset, shape ratio at delta/100 = 1.0000
rough inputs: mass 0.2 m_e, permittivity 9.5
rough inputs: 11.4 A^3 per atom, 1000 cm2/Vs
hydrogenic donor n=1: 0.0302 eV, n=2: 0.0075 eV below edge
N to separate the level from that n=2 level = 2243
decay length of level wave function = 19.5 angstrom
cell edge for band spacing = delta: 123 angstrom
atoms in that cubic cell = 1.62e+05
image overlap factor exp(-L/decay length) = 0.0019
lifetime hbar/tau at 300 K = 0.0058 eV
thermal energy kT at 300 K = 0.0259 eV
```
